# Stable Recursion for Near-Field Heat Exchange between Planar Multilayers: test program

```python
"""
Near-field heat exchange of two planar multilayers by stable recursion.

Result under test: with reflection coefficients R built from the substrate
upward and amplitudes carried downward, only exponentials exp(i q t) with
Im q >= 0 occur, and the exchange probability of one mode is
  tau = J1 J2 |exp(i q0 d)|^2 / (|q0|^2 |1 - R1 R2 exp(2 i q0 d)|^2).
Symbols: q0 = vacuum normal wavevector (i*kappa if evanescent), d = gap,
k0 = omega/c, J = flux Im(u* u'/m) entering a body for unit incident wave,
u = E_y with m = 1 (s waves) or H_y with m = permittivity (p waves).
Lengths are in nm and photon energies in eV unless a name says otherwise.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.sparse import csr_matrix

EV, HBAR, KB = const.e, const.hbar, const.k
HBARC = HBAR * const.c / EV * 1e9          # eV nm
MASS = 0.2 * const.m_e                     # rough electron mass in In2O3
EPS_INF, EPS_STATIC = 4.0, 9.0             # rough permittivities
E_TO, E_DAMP = 0.045, 0.003                # one effective lattice mode, eV
T_HOT, T_COLD, GAP = 500.0, 300.0, 50.0
DOPED, LIGHT = (1e19, 100.0), (1e18, 100.0)  # carriers cm^-3, cm^2/Vs


def drude_energies(material):
    density, mobility = material
    plasma = HBAR * np.sqrt(density * 1e6 * EV**2 / (const.epsilon_0 * MASS)) / EV
    damping = HBAR / (MASS * mobility * 1e-4)
    return plasma, damping


def permittivity(energy, material, mode_spread=0.0):
    plasma, damping = drude_energies(material)
    lattice = 0
    for centre in (E_TO * (1 - mode_spread), E_TO * (1 + mode_spread)):
        lattice = lattice + 0.5 * (EPS_STATIC - EPS_INF) * centre**2 / (
            centre**2 - energy**2 - 1j * energy * E_DAMP)
    return EPS_INF + lattice - plasma**2 / (energy * (energy + 1j * damping))


def solve_stack(k0, q0, eps, thick, pol):
    """Stable recursion: all R, flux at each interface, field at the last one."""
    e = [1.0] + list(eps)
    q = [q0] + [np.sqrt((x - 1) * k0**2 + q0 * q0) for x in eps]
    adm = [a / x if pol == "p" else a for a, x in zip(q, e)]
    n = len(thick)
    if pol == "s":
        r = [k0**2 * (e[j] - e[j + 1]) / (q[j] + q[j + 1])**2 for j in range(n + 1)]
    else:
        r = [(adm[j] - adm[j + 1]) / (adm[j] + adm[j + 1]) for j in range(n + 1)]
    phase = [np.exp(1j * q[j + 1] * thick[j]) for j in range(n)]
    refl = [None] * n + [r[n]]
    for j in range(n - 1, -1, -1):
        back = refl[j + 1] * phase[j]**2
        refl[j] = (r[j] + back) / (1 + r[j] * back)
    amp, flux = 1.0, []
    for j in range(n + 1):
        flux.append(abs(amp)**2 * np.real(
            adm[j] * (1 - refl[j]) * (1 + np.conj(refl[j]))))
        if j < n:
            amp = amp * (1 + r[j]) * phase[j] / (1 + r[j] * refl[j + 1] * phase[j]**2)
    return refl, flux, amp * (1 + refl[n])


def march_down(k0, q0, eps, thick, pol, top_reflection):
    """Ordinary transfer: carry both waves downward from the gap."""
    down, up = 1.0 + 0j, top_reflection
    adm_old = q0
    for x, t in zip(eps, thick):
        q = np.sqrt((x - 1) * k0**2 + q0 * q0)
        adm = q / x if pol == "p" else q
        total, diff = down + up, (down - up) * adm_old / adm
        down = 0.5 * (total + diff) * np.exp(1j * q * t)
        up = 0.5 * (total - diff) * np.exp(-1j * q * t)
        adm_old = adm
    return np.real(adm_old * (down - up) * np.conj(down + up)), down + up


def transfer_matrix(k0, q0, eps, thick, pol, lib, num):
    """Matrix from substrate amplitudes to vacuum amplitudes, any precision."""
    k0, q0 = num(k0), num(q0)
    e = [num(1)] + [num(x) for x in eps]
    q = [q0] + [lib.sqrt((x - 1) * k0 * k0 + q0 * q0) for x in e[1:]]
    adm = [a / x if pol == "p" else a for a, x in zip(q, e)]
    m11, m12, m21, m22 = num(1), num(0), num(0), num(1)
    for j in range(len(eps)):
        ratio = adm[j + 1] / adm[j]
        p, m = (1 + ratio) / 2, (1 - ratio) / 2
        m11, m12 = m11 * p + m12 * m, m11 * m + m12 * p
        m21, m22 = m21 * p + m22 * m, m21 * m + m22 * p
        if j < len(thick):
            grow = lib.exp(-1j * q[j + 1] * thick[j])
            decay = lib.exp(1j * q[j + 1] * thick[j])
            m11, m21, m12, m22 = m11 * grow, m21 * grow, m12 * decay, m22 * decay
    return m11, m12, m21, m22


def exchange(k0, q0, eps1, thick1, eps2, thick2, gap, pol, marching=False):
    """Exchange probability of body 1 with each layer of body 2, substrate last."""
    refl1, flux1, _ = solve_stack(k0, q0, eps1, thick1, pol)
    refl2, flux2, _ = solve_stack(k0, q0, eps2, thick2, pol)
    hop = np.exp(1j * q0 * gap)
    link = flux1[0] * abs(hop)**2 / (
        abs(q0)**2 * abs(1 - refl1[0] * refl2[0] * hop**2)**2)
    if marching:
        return [link * march_down(k0, q0, eps2, thick2, pol, refl2[0])[0]]
    parts = [flux2[j] - flux2[j + 1] for j in range(len(thick2))] + [flux2[-1]]
    return [link * part for part in parts]


def finite_element_exchange(k0, q0, eps1, thick1, eps2, thick2, gap, pol):
    """Same quantity as a trace with a numerically inverted operator: Tr(Gamma1 G Gamma2 G^+)."""
    k_squared = k0**2 - (q0 * q0).real
    depth = [9 / np.sqrt(x * k0**2 - k_squared + 0j).imag for x in (eps1[-1], eps2[-1])]
    segments = [(eps1[-1], depth[0], 400, 0)]
    segments += [(x, t, 60, 0) for x, t in zip(eps1[:-1][::-1], thick1[::-1])]
    segments += [(1.0, gap, 60, -1)]
    segments += [(x, t, 60, j + 1) for j, (x, t) in enumerate(zip(eps2[:-1], thick2))]
    segments += [(eps2[-1], depth[1], 400, len(thick2) + 1)]
    size = 1 + sum(s[2] for s in segments)
    operator = np.zeros((size, size), complex)
    loss = [np.zeros((size, size)) for _ in range(len(thick2) + 2)]
    i = 0
    for x, length, count, tag in segments:
        h, m = length / count, (x if pol == "p" else 1.0)
        local = (np.array([[1, -1], [-1, 1]]) / (m * h) + 0j
                 - (x * k0**2 - k_squared) / m * h / 6 * np.array([[2, 1], [1, 2]]))
        for _ in range(count):
            operator[i:i + 2, i:i + 2] += local
            if tag >= 0:
                loss[tag][i:i + 2, i:i + 2] -= 2 * local.imag
            i += 1
    green = np.linalg.inv(operator)
    left = csr_matrix(loss[0]) @ green
    adjoint = green.conj().T
    return [np.sum(left * (csr_matrix(g) @ adjoint).T).real for g in loss[1:]]


def panels(edges, count):
    x, w = np.polynomial.legendre.leggauss(count)
    nodes = [0.5 * (b - a) * x + 0.5 * (a + b) for a, b in zip(edges[:-1], edges[1:])]
    weights = [0.5 * (b - a) * w for a, b in zip(edges[:-1], edges[1:])]
    return np.concatenate(nodes), np.concatenate(weights)


def mode_grid(gap, refine=1.0):
    """Photon energies, vacuum wavevectors and heat (W/m^2) carried if tau = 1."""
    # narrow energy panels resolve the lattice resonance
    energy, w_energy = panels([1e-4, 0.03, 0.05, 0.07, 0.09, 0.2, 1.0], int(40 * refine))
    x, wx = panels([0.0, 1.0], int(30 * refine))
    y, wy = panels(np.log([1e-7, 1e-4, 1e-2, 20 / gap]), int(60 * refine))
    energy = energy[:, None]
    k0 = energy / HBARC
    ones = np.ones_like(k0)
    q0 = np.hstack([k0 * x, 1j * np.exp(y) * ones])
    wq = np.hstack([k0**2 * x * wx, np.exp(2 * y) * wy * ones])
    planck = [energy / np.expm1(energy * EV / (KB * t)) for t in (T_HOT, T_COLD)]
    weight = (w_energy[:, None] * (planck[0] - planck[1]) * EV**2 * 1e18
              / (4 * np.pi**2 * HBAR) * wq)
    return energy, k0, q0, weight


def heat_flux(hot, cold, gap, refine=1.0, marching=False):
    """Heat per layer of the cold body, and mode-resolved totals for s and p."""
    energy, k0, q0, weight = mode_grid(gap, refine)
    eps_hot = [permittivity(energy, m, hot[2]) for m in hot[0]]
    eps_cold = [permittivity(energy, m, cold[2]) for m in cold[0]]
    layers, maps = 0, {}
    for pol in "sp":
        taus = exchange(k0, q0, eps_hot, hot[1], eps_cold, cold[1], gap, pol, marching)
        layers = layers + np.array([np.sum(weight * t) for t in taus])
        maps[pol] = weight * sum(taus)
    return layers, maps


# ---- independent test of the exchange formula, total and layer by layer ----
E_TEST = 0.06
K_TEST = E_TEST / HBARC
eps_d, eps_l = permittivity(E_TEST, DOPED), permittivity(E_TEST, LIGHT)
worst_fe = 0.0
for pol in "sp":
    for q_test in (0.6 * K_TEST + 0j, 1j / GAP):
        args = (K_TEST, q_test, [eps_l, eps_d], [30.0],
                [eps_d, eps_l, eps_d], [40.0, 30.0], GAP, pol)
        direct, formula = finite_element_exchange(*args), exchange(*args)
        worst_fe = max(worst_fe, np.max(np.abs(np.array(formula) / direct - 1)))
# linear elements leave a discretization error of order (q h)^2
assert worst_fe < 3e-3, worst_fe

# ---- accuracy against 200-digit arithmetic ----
mp.mp.dps = 200
MATERIALS = [DOPED, LIGHT] * 4 + [DOPED]
THICK = [50.0] * 8
HEIGHT = sum(THICK)
EPS_STACK = [permittivity(E_TEST, m) for m in MATERIALS]


def errors(kappa, pol):
    args = (K_TEST, 1j * kappa, EPS_STACK, THICK, pol)
    b11, b12, b21, b22 = transfer_matrix(*args, mp, mp.mpc)
    m11, m12, m21, m22 = transfer_matrix(*args, np, complex)
    true_refl, true_field = complex(b21 / b11), complex(1 / b11)
    true_det = complex(b11 * b22 - b12 * b21)
    refl, _, field = solve_stack(*args)
    marched = march_down(*args, refl[0])[1]
    q_sub = np.sqrt((EPS_STACK[-1] - 1) * K_TEST**2 - kappa**2)
    det_rule = q_sub / (EPS_STACK[-1] if pol == "p" else 1) / (1j * kappa)
    assert abs(true_det / det_rule - 1) < 1e-10
    return [abs(refl[0] / true_refl - 1), abs(field / true_field - 1),
            abs(m21 / m11 / true_refl - 1), abs(marched / true_field - 1),
            abs((m11 * m22 - m12 * m21) / true_det - 1)]


depths = np.linspace(5, 110, 16)
scan = {pol: np.array([errors(x / HEIGHT, pol) for x in depths]) for pol in "sp"}
for pol in "sp":
    assert scan[pol][:, :2].max() < 1e-11       # recursion: reflection and field
assert scan["p"][:, 2].max() < 1e-11            # matrix ratio is still accurate
assert scan["s"][:, 2].max() > 100 * scan["s"][:, 0].max()
lost = scan["p"][depths > 40]
assert np.all(lost[:, 3] > 1), lost[:, 3]       # marched field is lost
# a difference that rounds to exactly zero has relative error exactly 1
assert np.all(lost[:, 4] >= 1), lost[:, 4]      # determinant is lost
zero_determinants = int(np.sum(lost[:, 4] == 1))
slope = np.polyfit(depths, np.log(scan["p"][:, 3]), 1)[0]
assert abs(slope - 2) < 0.2, slope

# ---- overflow of the matrix in a stack twenty times thicker ----
thick_args = (K_TEST, 0.1j, EPS_STACK, [20 * t for t in THICK], "p")
with np.errstate(all="ignore"):
    big = transfer_matrix(*thick_args, np, complex)
    overflow_ratio = big[2] / big[0]
reference = transfer_matrix(*thick_args, mp, mp.mpc)
assert not np.isfinite(overflow_ratio)
assert abs(solve_stack(*thick_args)[0][0] / complex(reference[2] / reference[0]) - 1) < 1e-11

# ---- normalization: all propagating modes fully transmitted ----
energy, k0, q0, weight = mode_grid(GAP)
evanescent = q0[0].imag > 0
black = 2 * np.sum(weight[:, ~evanescent])
black_law = const.Stefan_Boltzmann * (T_HOT**4 - T_COLD**4)
assert abs(black / black_law - 1) < 1e-5

# ---- worked example ----
body = (MATERIALS, THICK, 0.0)
layers, maps = heat_flux(body, body, GAP)
total = layers.sum()
fine, _ = heat_flux(body, body, GAP, refine=1.5)
convergence = np.max(np.abs(fine / layers - 1))
assert convergence < 1e-3, convergence
both = maps["s"] + maps["p"]
deep = q0[0].imag * HEIGHT > 18
mean_energy = np.sum(both * energy) / total
bare = ([DOPED], [], 0.0)
bare_total = heat_flux(bare, bare, GAP)[0].sum()
wide_total = heat_flux(body, body, 2 * GAP)[0].sum()
marched_heat = heat_flux(body, body, GAP, marching=True)[0][0]
assert abs(marched_heat / layers[-1] - 1) > 1

# ---- size of neglected effects ----
split = (MATERIALS, THICK, 0.2)
split_total = heat_flux(split, split, GAP)[0].sum()
slow = ([(n, 0.7 * mu) for n, mu in MATERIALS], THICK, 0.0)
slow_total = heat_flux(slow, body, GAP)[0].sum()
k_fermi = (3 * np.pi**2 * DOPED[0] * 1e6)**(1 / 3)
fermi_energy = (HBAR * k_fermi)**2 / (2 * MASS) / EV
travel = HBAR * k_fermi / MASS / (mean_energy * EV / HBAR) * 1e9
debye = np.sqrt(EPS_STATIC * const.epsilon_0 * KB * T_COLD / (LIGHT[0] * 1e6 * EV**2)) * 1e9
CONDUCTIVITY, WORK_FUNCTION = 10.0, 4.5    # rough: W/(m K), eV
drop = total * HEIGHT * 1e-9 / CONDUCTIVITY
tunnel = 2 * np.sqrt(2 * const.m_e * WORK_FUNCTION * EV) / HBAR * GAP * 1e-9

print(f"Inputs: T {T_HOT:.0f} and {T_COLD:.0f} K, gap {GAP:.0f} nm, 8 layers of {THICK[0]:.0f} nm")
print(f"Carriers {DOPED[0]:.0e} / {LIGHT[0]:.0e} cm^-3, mobility {DOPED[1]:.0f} cm2/Vs")
print(f"Mass {MASS / const.m_e:.1f} m_e, eps_inf {EPS_INF}, eps_static {EPS_STATIC}")
print(f"Lattice mode {E_TO * 1e3:.0f} meV, its damping {E_DAMP * 1e3:.0f} meV")
print(f"Plasma energy doped / light: {drude_energies(DOPED)[0]:.4f} / {drude_energies(LIGHT)[0]:.4f} eV")
print(f"Drude damping: {drude_energies(DOPED)[1]:.4f} eV")
one = solve_stack(K_TEST, 1j / GAP, EPS_STACK, THICK, "p")
one_tau = exchange(K_TEST, 1j / GAP, EPS_STACK, THICK, EPS_STACK, THICK, GAP, "p")
print(f"Single p mode: photon {E_TEST} eV, k0 {K_TEST:.4e} 1/nm, kappa {1 / GAP:.3f} 1/nm")
print(f"  eps doped {eps_d:.4f}, eps light {eps_l:.4f}")
for j in (8, 7, 6, 1, 0):
    print(f"  R_{j} = {one[0][j]:.6f}")
print(f"  tau total {sum(one_tau):.5f}, first layer {one_tau[0]:.5f}, substrate {one_tau[-1]:.3e}")
print(f"Finite-element test, worst relative difference: {worst_fe:.1e}")
print(f"Recursion, worst relative error, p: R {scan['p'][:, 0].max():.1e}, field {scan['p'][:, 1].max():.1e}")
print(f"Recursion, worst relative error, s: R {scan['s'][:, 0].max():.1e}, field {scan['s'][:, 1].max():.1e}")
print(f"Matrix ratio M21/M11, worst error: p {scan['p'][:, 2].max():.1e}, s {scan['s'][:, 2].max():.1e}")
print("p waves: kappa*H, relative error of marched field, of det M")
for multiple in (1, 2, 3, 6):
    err = errors(multiple / GAP, "p")
    print(f"  {multiple * HEIGHT / GAP:.0f}  {err[3]:.1e}  {err[4]:.1e}")
print(f"Scan with kappa*H > 40: det M exactly zero in {zero_determinants} of {len(lost)} cases")
print(f"Growth exponent of marched error per kappa*H: {slope:.3f}")
print(f"Overflow case: kappa*H = {0.1 * 20 * HEIGHT:.0f}, matrix ratio finite: {bool(np.isfinite(overflow_ratio))}")
print(f"Black-body flux: {black_law:.1f} W/m^2 (mode sum {black:.1f})")
print(f"Total heat flux, gap {GAP:.0f} nm: {total:.1f} W/m^2 = {total * 1e-4:.4f} W/cm^2")
print(f"Ratio to black-body flux: {total / black_law:.3f}")
print(f"Total heat flux, gap {2 * GAP:.0f} nm: {wide_total:.1f} W/m^2")
print(f"Bare doped half-spaces, gap {GAP:.0f} nm: {bare_total:.1f} W/m^2")
print(f"Share of evanescent p waves: {100 * maps['p'][:, evanescent].sum() / total:.2f} %")
print(f"Share of evanescent s waves: {100 * maps['s'][:, evanescent].sum() / total:.2f} %")
print(f"Heat share of grid nodes with kappa*H > 18 (rough mode share, the limit falls between nodes): {100 * both[:, deep].sum() / total:.3f} %")
print(f"Mean photon energy of exchange: {mean_energy:.4f} eV")
for j, value in enumerate(layers):
    name = f"layer {j + 1}" if j < 8 else "substrate"
    print(f"  heat into {name}: {value:.2f} W/m^2 ({100 * value / total:.2f} %)")
print(f"Substrate heat by downward marching: {marched_heat:.1e} W/m^2 (meaningless)")
print(f"Quadrature change on refinement: {convergence:.1e}")
print(f"Lattice mode split by +-20 %: flux changes {100 * (split_total / total - 1):+.1f} %")
print(f"Hot-body mobility lower by 30 %: flux changes {100 * (slow_total / total - 1):+.1f} %")
print(f"Fermi energy {fermi_energy:.4f} eV, kT at 300 K {KB * T_COLD / EV:.4f} eV")
print(f"Electron travel v_F/omega: {travel:.2f} nm, over gap {travel / GAP:.3f}")
print(f"Debye length in light layers: {debye:.2f} nm")
print(f"Temperature drop over stack (10 W/mK, rough): {drop:.1e} K")
print(f"Tunnelling exponent across gap (4.5 eV, rough): {tunnel:.0f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Inputs: T 500 and 300 K, gap 50 nm, 8 layers of 50 nm
Carriers 1e+19 / 1e+18 cm^-3, mobility 100 cm2/Vs
Mass 0.2 m_e, eps_inf 4.0, eps_static 9.0
Lattice mode 45 meV, its damping 3 meV
Plasma energy doped / light: 0.2626 / 0.0830 eV
Drude damping: 0.0579 eV
Single p mode: photon 0.06 eV, k0 3.0406e-04 1/nm, kappa 0.020 1/nm
  eps doped -12.2647+10.2943j, eps light -3.3376+1.6821j
  R_8 = 0.626282-0.070710j
  R_7 = -0.570624+0.071761j
  R_6 = 0.575846-0.071156j
  R_1 = -0.575302+0.071149j
  R_0 = 1.115683+0.102846j
  tau total 0.00824, first layer 0.00768, substrate 4.068e-11
Finite-element test, worst relative difference: 8.2e-05
Recursion, worst relative error, p: R 4.4e-16, field 1.0e-14
Recursion, worst relative error, s: R 4.6e-16, field 1.0e-14
Matrix ratio M21/M11, worst error: p 1.0e-15, s 9.6e-12
p waves: kappa*H, relative error of marched field, of det M
  8  7.7e-08  2.3e-08
  16  5.8e-01  7.0e-01
  24  3.9e+06  1.7e+07
  48  9.1e+27  1.0e+00
Scan with kappa*H > 40: det M exactly zero in 1 of 10 cases
Growth exponent of marched error per kappa*H: 2.002
Overflow case: kappa*H = 800, matrix ratio finite: False
Black-body flux: 3084.7 W/m^2 (mode sum 3084.7)
Total heat flux, gap 50 nm: 638495.9 W/m^2 = 63.8496 W/cm^2
Ratio to black-body flux: 206.989
Total heat flux, gap 100 nm: 154323.3 W/m^2
Bare doped half-spaces, gap 50 nm: 674584.5 W/m^2
Share of evanescent p waves: 99.27 %
Share of evanescent s waves: 0.38 %
Heat share of grid nodes with kappa*H > 18 (rough mode share, the limit falls between nodes): 7.121 %
Mean photon energy of exchange: 0.1049 eV
  heat into layer 1: 492991.26 W/m^2 (77.21 %)
  heat into layer 2: 40376.57 W/m^2 (6.32 %)
  heat into layer 3: 51651.94 W/m^2 (8.09 %)
  heat into layer 4: 8823.05 W/m^2 (1.38 %)
  heat into layer 5: 15017.39 W/m^2 (2.35 %)
  heat into layer 6: 3527.25 W/m^2 (0.55 %)
  heat into layer 7: 6354.47 W/m^2 (1.00 %)
  heat into layer 8: 1985.69 W/m^2 (0.31 %)
  heat into substrate: 17768.32 W/m^2 (2.78 %)
Substrate heat by downward marching: -1.8e+99 W/m^2 (meaningless)
Quadrature change on refinement: 6.0e-05
Lattice mode split by +-20 %: flux changes -0.7 %
Hot-body mobility lower by 30 %: flux changes -8.7 %
Fermi energy 0.0846 eV, kT at 300 K 0.0259 eV
Electron travel v_F/omega: 2.42 nm, over gap 0.048
Debye length in light layers: 3.59 nm
Temperature drop over stack (10 W/mK, rough): 2.6e-02 K
Tunnelling exponent across gap (4.5 eV, rough): 1087
ALL CHECKS PASSED
```
